Inverse piezoelectric stress and critical field in a clamped nitride barrier

A lattice-mismatched nitride barrier clamped to a thick buffer carries misfit stress before any bias is applied. A vertical electric field adds piezoelectric stress, because the buffer prevents the barrier from changing its in-plane size. The derivation below finds the total stress, the energy that relaxation can release, and the field and drain-gate voltage at which this energy reaches a threshold.

1. Premises and conventions

Geometry. The barrier is a c-plane layer of wurtzite symmetry with thickness t. Axis 3 is the +c direction and points from the buffer to the gate (metal-polar orientation). Axes 1 and 2 lie in the plane. The highly stressed strip at the drain-side gate edge is treated as laterally uniform, and the field in it is vertical and uniform: E1 = E2 = 0, with E3 positive when it points towards the gate.

Clamping. The buffer fixes the in-plane strains at ε1 = ε2, with no in-plane shear. If a0 is the in-plane lattice constant of the free layer at E3 = 0 and ab is that of the buffer, then

ε1 = (ab − a0)/a0.

A positive ε1 is tensile. All strains are measured from the free layer at E3 = 0.

Free surface. The gate exerts no mechanical traction on the barrier. Electrostriction and Maxwell stress, which are quadratic in the field, are left out of the model.

Material law. Stress σ is positive in tension. The stiffnesses Cij are taken at constant electric field, and the piezoelectric coefficients e31 and e33 are stress coefficients, in charge per area. For equal in-plane strains, linear piezoelectricity gives

σ1 = σ2 = (C11 + C12) ε1 + C13 ε3 − e31 E3   (1)
σ3 = 2 C13 ε1 + C33 ε3 − e33 E3   (2)

The stiffness matrix is positive definite, as elastic stability requires. The layer is also assumed to have C13 > 0, e33 > 0 and e31 < 0.

2. The stress in the clamped layer

Mechanical equilibrium without body forces requires the divergence of the stress to vanish. Since nothing varies laterally, the vertical component of this condition is dσ3/dx3 = 0. So σ3 has the same value throughout the thickness, and the free surface sets this value to zero. The same argument makes the two out-of-plane shear stresses zero. With E1 = E2 = 0, the corresponding shear strains vanish too.

Setting σ3 = 0 in (2) gives the vertical strain:

ε3 = (e33 E3 − 2 C13 ε1)/C33   (3)

The first term is the expansion along c driven by a positive field. The second is the contraction that accompanies in-plane tension. Inserting (3) into (1) gives

σ1 = (C11 + C12) ε1 + (C13/C33)(e33 E3 − 2 C13 ε1) − e31 E3.

Collecting the terms in ε1 and E3 yields

σ1 = M ε1 + p E3   (4)
M = C11 + C12 − 2 C13²/C33   (5)
p = C13 e33/C33 − e31   (6)

M is the biaxial modulus of the layer with a free surface. The coefficient p is the in-plane stress per unit vertical field.

The two parts of p have distinct origins. The part −e31 is the direct in-plane response. The part C13 e33/C33 arises because the field stretches the layer along c, and the elastic coupling C13 would then make it shrink in the plane. The clamp prevents the shrinkage, so tension builds up. With the assumed signs both parts are positive. A field towards the gate therefore increases the tension in a layer that is already tensile.

3. The energy that relaxation can release

The threshold criterion needs the energy that becomes available when the layer is allowed to reach its stress-free in-plane size. E3 is taken as constant during this change, and the voltage source may exchange energy with the layer.

Let u be the free energy of the layer per volume at constant temperature, and D3 the electric displacement. If D3 changes by ΔD3 at fixed E3, the source supplies E3 ΔD3 per volume. The energy released by layer and source together is therefore the decrease of

g = u − E3 D3.

For equal in-plane strains, the material law (1) and (2) corresponds to

g = (C11 + C12) ε1² + 2 C13 ε1 ε3 + ½ C33 ε3² − 2 e31 ε1 E3 − e33 ε3 E3 − ½ κ33 E3² − P0 E3   (7)

Here κ33 is the permittivity at constant strain and P0 is the polarization at zero strain and zero field. Differentiating (7) with respect to ε3 reproduces σ3. Differentiating with respect to the common in-plane strain ε1 gives 2σ1, because two equal in-plane stresses do work.

The surface stays free during relaxation, so ε3 follows (3). The terms of (7) that contain ε3 are

½ C33 ε3² − (e33 E3 − 2 C13 ε1) ε3.

By (3), the bracket equals C33 ε3, so these terms add up to −½ C33 ε3². Written out, this is

−(e33 E3 − 2 C13 ε1)²/(2 C33)
= −2 C13² ε1²/C33 + 2 C13 e33 E3 ε1/C33 − e33² E3²/(2 C33).

Adding the remaining terms of (7) gives

g = M ε1² + 2 p E3 ε1 − ½ (κ33 + e33²/C33) E3² − P0 E3   (8)

At fixed E3, the last two terms do not change during relaxation. Since M > 0, g has its minimum where its derivative 2(M ε1 + p E3) is zero, that is, at

ε1* = −p E3/M   (9)

By (4), this is the strain at which the in-plane stress vanishes. Completing the square in (8) gives the difference between the clamped state and the relaxed state:

g(ε1) − g(ε1*) = M (ε1 − ε1*)² = σ1²/M.

Multiplication by the thickness gives the releasable elastic energy per area:

w = t σ1²/M = t (M ε1 + p E3)²/M   (10)

Equation (10) can be checked through the compliances Sij, which are the elements of the inverse stiffness matrix. The elastic energy density due to two equal in-plane stresses is (S11 + S12) σ1². Under such stresses, and with σ3 = 0, the elastic strain is (S11 + S12) σ1. By (4) at zero field it is also σ1/M. Hence S11 + S12 = 1/M, and the compliance route gives the same energy.

The choice of energy matters. If the total strains are inserted into the quadratic form ½ Σ Cij εi εj, equation (3) leads to

½ Σ Cij εi εj = M ε1² + e33² E3²/(2 C33)   (11)

The term linear in E3 has cancelled. Expression (11) therefore has the same value for both field directions, although by (4) one direction raises a tensile stress and the other lowers it. The reason is that (11) measures the in-plane strain from the free layer at zero field, while (10) measures it from the stress-free state in the same field. The threshold is therefore applied to (10).

4. The critical field

Relaxation is taken to begin when w reaches a threshold energy per area Γ, which does not depend on the field. Setting w = Γ in (10) gives

(M ε1 + p E3)² = M Γ/t.

With the threshold stress

σc = √(M Γ/t)   (12)

the two solutions are

E+ = (σc − M ε1)/p   (13)
E− = −(σc + M ε1)/p   (14)

Let the layer be intact at zero field, so that t M ε1² < Γ. Then σc exceeds the magnitude of M ε1, and since p > 0 it follows that E− < 0 < E+. Between these two fields w is below Γ. A field that rises towards the gate therefore meets the threshold at E+, which is the critical field for this direction.

For a tensile layer, (13) can be written in terms of a thickness. At zero field the threshold is reached at

h0 = Γ/(M ε1²)   (15)

Inserting Γ = h0 M ε1² into (12) gives σc = M ε1 √(h0/t), and hence

E+ = (M ε1/p) [√(h0/t) − 1]   (16)

The critical field falls as the thickness rises, and it reaches zero at t = h0. Conversely, solving w = Γ for the thickness at a given field gives

tc(E3) = M Γ/(M ε1 + p E3)²   (17)

For a tensile layer, a positive field thus lowers the thickness that can be kept below the threshold.

The role of e33 follows from (13). The numerator contains no piezoelectric coefficient, so E+ is proportional to 1/p when the elastic constants, misfit, thickness and Γ are fixed. Differentiating with (6) gives

∂E+/∂e33 = −[C13/(C33 p)] E+   (18)

The right-hand side is negative. Under these conditions, a larger e33 lowers the critical field.

5. From field to drain-gate voltage

The field must now be linked to the terminal voltages. Let φ be the electrostatic potential. Its drop from the channel side of the barrier to the gate side is

Vb = φ(channel side) − φ(gate side) = E3 t.

A channel at higher potential than the gate thus gives a positive E3, the direction that adds tension.

The transistor is in the off state with fixed gate-source voltage, and the drain voltage is raised. Let VDG be the drain voltage minus the gate voltage. The model assumes that a constant share λ of each increase in VDG falls across the barrier at the gate edge, with 0 < λ < 1. The remaining share falls along the path from there to the drain. This gives

E3 = E0 + λ VDG/t   (19)

where E0 is the intercept of this line at VDG = 0. It contains the contributions of polarization charge, fixed charge and gate-source voltage. It has to be included because (4) contains the total field, and not the field increment alone.

If E0 lies between E− and E+, the rising voltage reaches the threshold when E3 = E+. Solving (19) gives the critical drain-gate voltage:

Vc = t (E+ − E0)/λ   (20)

With (12) and (13), the complete result is

Vc = (t/λ) { [√(M Γ/t) − M ε1]/p − E0 }   (21)

Channel current does not enter (21). Within this model, the threshold is set by electrostatics and elasticity, without an energy contribution from hot carriers.

6. Numerical illustration: a model ScAlN barrier

The barrier is a model ScAlN layer of given thickness t = 10 nm. Its material and device parameters are assumed, so the results belong to the model:

C11 = 300 GPa, C12 = 150 GPa
C13 = 120 GPa, C33 = 250 GPa
e31 = −0.6 C/m², e33 = 2.5 C/m²
misfit strain ε1 = 0.5 percent (tensile)
threshold energy Γ = 0.15 J/m²
field intercept E0 = 0.1 V/nm
voltage share λ = 0.1

Step 1: stress coefficients. Equation (5) gives M = 335 GPa. In (6), the part due to e33 is 1.20 C/m² and the part due to e31 is 0.600 C/m². Their sum is p = 1.80 C/m². The e33 part is the larger one in this model.

Step 2: state at zero field. The misfit stress is M ε1 = 1.67 GPa. The releasable energy is 0.0837 J/m², which is below Γ, so the layer is intact. Equation (15) gives h0 = 17.9 nm, which is larger than t.

Step 3: critical field. From (12), the threshold stress is σc = 2.24 GPa. The field must therefore supply 0.567 GPa. Division by p gives

E+ = 0.315 V/nm.

Step 4: critical voltage. The potential drop across the barrier at this field is 3.15 V. The intercept E0 already accounts for 1.00 V of it. The difference, divided by λ, is

Vc = 21.5 V.

Step 5: effect of e33. Halving e33 while keeping the elastic constants, e31, misfit, thickness and Γ lowers p to 1.20 C/m². The critical field becomes 0.472 V/nm, which is 1.50 times the value in step 3. In this model, the larger e33 therefore brings the relaxation threshold to a lower field.